# The image sum of a periodic dislocation dipole

**Q.** A supercell calculation of a straight dislocation uses a dipole, a line with Burgers vector $+\mathbf b$ and one with $-\mathbf b$, repeated periodically. The elastic field of one dipole in an infinite medium is known, linear fields superpose, and the dipole has no net Burgers vector. I would add the fields of all the periodic copies and be done. I am told that this is unsafe, and I do not see why. What exactly is being added?

**A.** The medium is homogeneous and linearly elastic, with a stiffness $C_{ijkl}$ that is positive definite on symmetric strains. The lines run along $z$, nothing depends on $z$, and energies are per unit length of line. Indices $i,k$ run over $x,y,z$, and indices $j,l$, which go with derivatives, run over $x,y$. The algebra may be read in atomic units, but no $\hbar$, $e$ or $m_e$ enters it, so it holds in any consistent units; numbers are in eV and ångström.

The line $+\mathbf b$ sits at $\mathbf r_+$ and the line $-\mathbf b$ at $\mathbf r_-$, with $\mathbf d=\mathbf r_+-\mathbf r_-$, and the origin is at the midpoint. The sign convention is that the displacement $\mathbf u$ gains $+\mathbf b$ on a counterclockwise circuit of $\mathbf r_+$. The periods are $\mathbf c_1,\mathbf c_2$, ordered so that $S=(\hat{\mathbf z}\times\mathbf c_1)\cdot\mathbf c_2>0$ is the cell area.

The simplest case is a screw dipole in an isotropic medium of shear modulus $\mu$. Only $u=u_z$ is non-zero, $\sigma_{zj}=\mu\,\partial_ju$ away from discontinuities, and equilibrium is $\nabla^2u=0$. I write positions as complex numbers, $z=x+iy$ (the letter then means this number, not the third coordinate), $z_\pm=\pm d/2$, $d=d_x+id_y$. The imaginary part of an analytic function is harmonic, and $\operatorname{Im}\ln(z-z_+)$ gains $2\pi$ round $z_+$, so

$$u=\frac{b}{2\pi}\operatorname{Im}f(z),\qquad f(z)=\ln\frac{z-z_+}{z-z_-}.$$

The ratio is real and negative only on the segment between the lines and tends to 1 at infinity, so the principal logarithm puts the cut on that segment and makes $u\to0$ far away. For $d$ along $+x$, just above the segment $\arg(z-z_+)=\pi$ and $\arg(z-z_-)=0$, giving $u=+b/2$; just below, $u=-b/2$. The jump is therefore $\mathbf u(+\mathbf n)-\mathbf u(-\mathbf n)=\mathbf b$ with $\mathbf n=\hat{\mathbf z}\times\hat{\mathbf d}$, and the cut has the area vector per unit length

$$\mathbf A=\hat{\mathbf z}\times\mathbf d=(-d_y,\,d_x).$$

Since $\partial_xf=f'$ and $\partial_yf=if'$, the elastic distortion $\beta_j=\partial_ju$ has $\beta_x=(b/2\pi)\operatorname{Im}f'$ and $\beta_y=(b/2\pi)\operatorname{Re}f'$, that is

$$\beta_y+i\beta_x=\frac{b}{2\pi}f'(z),\qquad f'=\frac1{z-d/2}-\frac1{z+d/2}=\frac{d}{z^2-d^2/4}.$$

With $\ln(1-s)-\ln(1+s)=-2s-\tfrac23s^3-\dots$ and $s=d/2z$, the far field is $f=-d/z-d^3/(12z^3)-\dots$. What is added is $\mathbf u(\mathbf r-\mathbf R)$ over lattice vectors $\mathbf R=m\mathbf c_1+n\mathbf c_2$, written $\omega$ as complex numbers. An infinite sum needs an order, so I take the $\mathbf R$ inside $\lambda\Sigma$, where $\Sigma$ is a region star-shaped about the origin with a piecewise smooth boundary $\rho(\theta)$, and let $\lambda\to\infty$.

**Q.** An isotropic screw is special. Whatever you prove with analytic functions may not survive anisotropy or an edge component.

**A.** The general field has the same far-field structure, and the Stroh form shows it. Insert $u_k=a_kF(x+py)$ into $C_{ijkl}\partial_j\partial_lu_k=0$. Each $\partial_y$ gives a factor $p$, so

$$[Q+p(R+R^T)+p^2T]\,\mathbf a=0,\qquad Q_{ik}=C_{i1k1},\quad R_{ik}=C_{i1k2},\quad T_{ik}=C_{i2k2}.$$

The determinant is a real polynomial of degree six. For real $p$ the matrix is $C_{ijkl}m_jm_l$ with $\mathbf m=(1,p)$, which is positive definite because $\mathbf a\otimes\mathbf m$ has a non-zero symmetric part. No root is real, and the roots form three conjugate pairs. I take the three roots $p_\alpha$ with $\operatorname{Im}p_\alpha>0$ and assume them distinct; degenerate cases, such as the isotropic edge dislocation, are reached as limits. The map $(x,y)\to z_\alpha=x+p_\alpha y$ is linear with determinant $\operatorname{Im}p_\alpha>0$, so it keeps segments straight and circuits counterclockwise.

The stresses of one such solution are $\sigma_{i2}=[(R^T+pT)\mathbf a]_iF'\equiv l_iF'$ and $\sigma_{i1}=[(Q+pR)\mathbf a]_iF'=-p\,l_iF'$, the last step being the eigenvalue equation regrouped as $(Q+pR)\mathbf a+p(R^T+pT)\mathbf a=0$. Hence $\sigma_{i2}=\partial_x\phi_i$ and $\sigma_{i1}=-\partial_y\phi_i$ with the stress function $\boldsymbol\phi=\mathbf l\,F$. Along a line element $(dx,dy)$ with left normal $\mathbf n\,ds=(-dy,dx)$,

$$\sigma_{ij}n_j\,ds=-\sigma_{i1}dy+\sigma_{i2}dx=d\phi_i .$$

The dipole is

$$\mathbf u=2\operatorname{Re}\sum_\alpha\frac{\mathbf a_\alpha q_\alpha}{2\pi i}f_\alpha,\qquad\boldsymbol\phi=2\operatorname{Re}\sum_\alpha\frac{\mathbf l_\alpha q_\alpha}{2\pi i}f_\alpha,\qquad f_\alpha=\ln\frac{z_\alpha-d_\alpha/2}{z_\alpha+d_\alpha/2},$$

with $d_\alpha=d_x+p_\alpha d_y$. A circuit of $\mathbf r_+$ adds $2\pi i$ to each $f_\alpha$, so the Burgers vector and the absence of a line force require $2\operatorname{Re}\sum\mathbf a_\alpha q_\alpha=\mathbf b$ and $2\operatorname{Re}\sum\mathbf l_\alpha q_\alpha=0$. These six equations have one solution. The six vectors $(\mathbf a,p\mathbf a)$ are eigenvectors, with distinct eigenvalues, of the $6\times6$ matrix that turns the quadratic problem into a linear one, so they are independent; $(\mathbf a,\mathbf l)$ follows from $(\mathbf a,p\mathbf a)$ by a block-triangular map with diagonal blocks $1$ and $T$, which is invertible; and since the right side is real, the coefficients of conjugate vectors are conjugate. The isotropic screw is the single term $a=1$, $p=i$, $l=i\mu$, $q=b/2$, which gives $u=(b/2\pi)\operatorname{Im}f$ and $\phi=(\mu b/2\pi)\operatorname{Re}f$.

From $f_\alpha=-d_\alpha/z_\alpha+O(z_\alpha^{-3})$ the general far field is

$$\mathbf u(\mathbf r)=\mathbf u^{(1)}(\mathbf r)+O(r^{-3}),\qquad\mathbf u^{(1)}=-2\operatorname{Re}\sum_\alpha\frac{\mathbf a_\alpha q_\alpha}{2\pi i}\frac{d_\alpha}{z_\alpha}.$$

The general arguments below use two properties of $\mathbf u^{(1)}$: it is homogeneous of degree $-1$ in $\mathbf r$, and it is odd.

**Q.** Then the strain of a distant image falls as $1/R^2$. That is fast decay. Where is the trouble?

**A.** In the number of images. A shell of radius $R$ and width $dR$ holds $2\pi R\,dR/S$ lattice points, which makes $1/R^2$ the marginal power in two dimensions. For the screw, separate the leading term of the image at $\omega$:

$$f'(z-\omega)-\frac{d}{\omega^2}=d\,\frac{\omega^2-(z-\omega)^2+d^2/4}{\omega^2\,[(z-\omega)^2-d^2/4]}=d\,\frac{2z\omega-z^2+d^2/4}{\omega^2\,[(z-\omega)^2-d^2/4]}=\frac{2dz}{\omega^3}+O(\omega^{-4}).$$

The moduli of this remainder, summed over the shell from $R$ to $2R$, give to leading order $2|d||z|\,(2\pi/S)\int_R^{2R}dR'/R'^2=2\pi|d||z|/(SR)$. Successive shells form a geometric series of ratio $\tfrac12$, so the remainder converges absolutely and may be summed in any order. The moduli of the full terms give $|d|(2\pi/S)\int_R^{2R}dR'/R'=2\pi|d|\ln2/S$ for every doubling of $R$, so $\sum|f'|$ diverges logarithmically.

A rectangular cell of $40\times30$ Å, $S=1200$ Å$^2$, with $d=16$ Å along $x$ has $2\pi|d|\ln2/S=0.05807$ Å$^{-1}$. Direct summation of $|f'|$ at the point $(-15,10)$ Å over the lattice points of the shells from 2000 to 4000 Å and from 4000 to 8000 Å gives $0.05805$ and $0.05807$ Å$^{-1}$. The same shells of the remainder give $7.55\times10^{-4}$ and $3.78\times10^{-4}$ Å$^{-1}$, halving from one shell to the next.

All the difficulty lies in $d\sum'\omega^{-2}$, where the prime omits $\omega=0$, and this term does not depend on $z$.

**Q.** You have shown that the sum is not absolutely convergent. You have not shown that it converges at all. Why does the logarithm not survive in $\sum'\omega^{-2}$?

**A.** Because the angular mean of the terms vanishes. To use this, replace the sum by an integral with a controlled error. Centre a copy of the cell on each lattice point. The difference between $\omega^{-2}$ and its average over that cell is $O(\omega^{-4})$, since the first-order Taylor term averages to zero over a centrosymmetric cell, and these differences sum absolutely to a number independent of $\Sigma$. The union of the cells differs from $\lambda\Sigma$ by a strip of area $O(\lambda)$ where the integrand is $O(\lambda^{-2})$, which contributes $O(1/\lambda)$, and by the central cell, which differs from a small disc of radius $\epsilon$ by a fixed region. What remains is, with $w=re^{i\theta}$,

$$\frac1S\int_0^{2\pi}d\theta\,e^{-2i\theta}\int_\epsilon^{\lambda\rho(\theta)}\frac{dr}{r}=\frac1S\int_0^{2\pi}e^{-2i\theta}\left[\ln\frac\lambda\epsilon+\ln\rho(\theta)\right]d\theta .$$

The term in $\ln\lambda$ multiplies $\int e^{-2i\theta}d\theta=0$. The limit exists, and

$$G_2^\Sigma\equiv\lim_{\lambda\to\infty}\sum_{\omega\in\lambda\Sigma}{}'\,\omega^{-2}=G_2^\circ+\frac{I_\Sigma}{S},\qquad I_\Sigma=\int_0^{2\pi}e^{-2i\theta}\ln\rho(\theta)\,d\theta ,$$

where $G_2^\circ$ is the value for a disc, for which $\rho$ is constant and $I=0$. A contour form will be needed. On the boundary $\bar\omega\,\omega^{-2}d\omega=e^{-2i\theta}\,d\omega/\omega=e^{-2i\theta}(d\ln\rho+i\,d\theta)$. The second piece integrates to zero and the first, by parts, gives $2i\int e^{-2i\theta}\ln\rho\,d\theta$, so

$$I_\Sigma=\frac1{2i}\oint_{\partial\Sigma}\frac{\bar\omega}{\omega^2}\,d\omega .$$

For a rectangle of half-sides $a$ along $x$ and $h$ along $y$, mirror symmetry makes $I$ real, and $I$ is the integral of $\operatorname{Re}w^{-2}=(x^2-y^2)/r^4$ over the rectangle outside a small disc. Moving both vertical sides outward gives

$$\frac{\partial I}{\partial a}=2\int_{-h}^{h}\frac{a^2-y^2}{(a^2+y^2)^2}\,dy=2\left[\frac{y}{a^2+y^2}\right]_{-h}^{h}=\frac{4h}{a^2+h^2}=4\,\frac{\partial}{\partial a}\arctan\frac ah .$$

A quarter turn maps a square onto itself and $w^{-2}$ onto $-w^{-2}$, so $I=0$ at $a=h$, and

$$I=4\arctan(a/h)-\pi .$$

The limit takes every value between $G_2^\circ-\pi/S$ and $G_2^\circ+\pi/S$ as the aspect ratio of the summation region is varied. This is conditional convergence: a limit for each fixed shape, which in general changes with the shape, although some shapes, such as the disc and the square, share the same value.

In a general medium $\partial_ju_i^{(1)}=\Phi_{ij}(\theta)/r^2$. Its integral over the annulus $R_1<r<R_2$ is $\ln(R_2/R_1)\int\Phi_{ij}\,d\theta$. By the divergence theorem it is also the difference of $\oint u_i^{(1)}n_j\,ds$ on the two circles, and this contour integral does not depend on the radius, because $u^{(1)}\propto1/R$ and $ds=R\,d\theta$. Hence $\int\Phi_{ij}\,d\theta=0$ for any stiffness and any $\mathbf b$, the same argument goes through, and the shape enters the summed distortion only as the constant tensor $S^{-1}\int\Phi_{ij}\ln\rho\,d\theta$.

**Q.** That is the strain. To place atoms I need the displacement, whose terms fall only as $1/R$. Surely that sum diverges outright.

**A.** In general it does, and "conditionally convergent" has to be said of the distortion, the stress, the energy and differences of displacement, not of the bare displacement sum. Expanding in $1/\omega$,

$$f(z-\omega)=-\frac{d}{z-\omega}+O(\omega^{-3})=\frac d\omega+\frac{dz}{\omega^2}+O(\omega^{-3}).$$

The first term sums to $(d/S)\,\lambda\int e^{-i\theta}\rho(\theta)\,d\theta$ at leading order, which grows in proportion to $\lambda$. For a centrosymmetric $\Sigma$ it cancels exactly between $\omega$ and $-\omega$. For the cell and field point above, with $b=2.5$ Å and the off-centre block $-n\le m_1\le2n$, $-n\le m_2\le3n$ of lattice indices, direct summation gives $U=-14.62$, $-29.49$ and $-59.23$ Å at $n=30$, 60 and 120. The increments, $-14.87$ and $-29.74$ Å, stand in the ratio 2, as linear growth requires.

The divergent term does not depend on $z$. It is a rigid translation of the whole crystal, carries no strain, and drops out of $U(z)-U(z_0)$, whose terms start at $d(z-z_0)/\omega^2$. That term is linear in position and multiplies the conditionally convergent $\sum'\omega^{-2}$, so the physically relevant ambiguity of the displacement is a linear field.

**Q.** A sum over all lattice translations is invariant under a lattice translation. So $U$ must be periodic, and a periodic function has no room for a linear term.

**A.** That argument relabels the terms of the sum. Absolute convergence would be enough to justify this; without it, the relabelling is harmless only if the boundary terms it leaves at finite $\lambda$ vanish in the limit. For the displacement they add up to something finite. Let $U_\lambda(\mathbf r)=\sum_{\mathbf R\in\lambda\Sigma}\mathbf u(\mathbf r-\mathbf R)$, with $\mathbf r$ off the cuts, and organise the lattice into rows parallel to $\mathbf c_1$. With $\mathbf h(\mathbf R)=\mathbf u(\mathbf r-\mathbf R)$,

$$U_\lambda(\mathbf r+\mathbf c_1)-U_\lambda(\mathbf r)=\sum_{\mathbf R}\,[\mathbf h(\mathbf R-\mathbf c_1)-\mathbf h(\mathbf R)] .$$

Along each stretch of a row inside $\lambda\Sigma$ the sum telescopes to $\mathbf h(\mathbf R_{\rm first}-\mathbf c_1)-\mathbf h(\mathbf R_{\rm last})$, one term where the row enters and one where it leaves. Both points are within one period of the boundary, where $\mathbf h=\mathbf u^{(1)}(-\mathbf R)+O(\lambda^{-2})=-\mathbf u^{(1)}(\mathbf R)+O(\lambda^{-2})$ by oddness. There are $O(\lambda)$ rows, so the neglected terms add to $O(1/\lambda)$. The rows are a distance $S/|\mathbf c_1|$ apart, and a boundary element $ds$ with outward normal $\mathbf n$ spans a perpendicular distance $|\mathbf c_1\cdot\mathbf n|\,ds/|\mathbf c_1|$, so it is crossed by $|\mathbf c_1\cdot\mathbf n|\,ds/S$ rows. Where rows leave, $\mathbf c_1\cdot\mathbf n>0$ and each contributes $-\mathbf h=+\mathbf u^{(1)}$; where they enter, $\mathbf c_1\cdot\mathbf n<0$ and each contributes $+\mathbf h=-\mathbf u^{(1)}$. Both cases read $\mathbf u^{(1)}(\mathbf c_1\cdot\mathbf n)\,ds/S$. The same holds for $\mathbf c_2$, and in the limit

$$U_i(\mathbf r+\mathbf c)-U_i(\mathbf r)=g_{ij}c_j,\qquad g_{ij}=\frac1S\oint_{\partial\Sigma}u^{(1)}_i\,n_j\,ds .$$

The integral is unchanged by scaling $\Sigma$, so it survives as $\lambda\to\infty$, and it does not depend on $\mathbf r$. The same telescoping applied to the distortion has $O(\lambda)$ boundary terms of size $O(\lambda^{-2})$, so the summed distortion and stress are periodic for every shape. Only the displacement picks up the offset.

It follows that $U^{\rm per}=U-g\,\mathbf r$ is periodic, and

$$U_\Sigma(\mathbf r)=U^{\rm per}(\mathbf r)+g_\Sigma\,\mathbf r+\text{const},\qquad\sigma^\Sigma=\sigma^{\rm per}+\sigma^{\rm err},\qquad\sigma^{\rm err}_{ij}=C_{ijkl}\,g_{kl}.$$

The constant is a rigid translation, which can grow with $\lambda$ if $\Sigma$ has no centre of symmetry. Apart from such a translation, $U^{\rm per}$ does not depend on $\Sigma$: the distortions for two shapes differ by a constant tensor, so the two fields $U^{\rm per}$ differ by a linear function, and a linear function that is periodic in both directions is a constant.

The field $g\,\mathbf r$ is the spurious linear field of the image sum. Removing it needs no contour integral. One evaluates the truncated sum at a point $\mathbf r$ and at $\mathbf r+\mathbf c_1$, $\mathbf r+\mathbf c_2$, forms $\boldsymbol\Delta_i=U(\mathbf r+\mathbf c_i)-U(\mathbf r)$, solves $g\,[\mathbf c_1\ \mathbf c_2]=[\boldsymbol\Delta_1\ \boldsymbol\Delta_2]$ for the $3\times2$ matrix $g$, and subtracts $g\,\mathbf r$.

The image sum of the distortion converges only conditionally, and the summed displacement is, up to a rigid translation, a periodic field plus a linear field $g\,\mathbf r$ that depends on the summation region and can be measured and subtracted. It remains to evaluate $g$ in a definite case, to find the cell shape with zero mean stress, and to settle which energy belongs to which boundary condition.
